# The Ward Identity for the Vertex and Its Two Long-Wavelength Limits: test program

```python
# Ward identity (atomic units in the algebra). G^-1(k,ie) = ie + mu - eps_k - Sigma, dG = G Gamma G:
#   iw Gamma0 - q.Gamma = G^-1(k+q,ie+iw) - G^-1(k,ie).
# Fermi-surface limits ("dyn": q->0 first, "stat": w->0 first):
#   Gamma0_dyn = 1 - dSigma/die = 1/Z,  Gamma_stat = k + dSigma/dk,
#   Gamma0_stat = 1 - dSigma/dmu = (kF + dSigma/dk) dkF/dmu = 1/(Z(1+F0)),  Gamma_dyn = k/Z.
# A: exact diagonalization of a t-V ring. B: ladder equation, Yukawa exchange gas.
# C: G0W0 electron gas; to first order in W, stat - dyn = FS0 + AL0 (density), FS1 - AL1 (current),
#    FS = Fermi-surface ladder term, AL = Aslamazov-Larkin term (variation of W through P).
import numpy as np
from scipy.linalg import expm, eigh
from scipy.integrate import quad
from scipy.constants import physical_constants as pc
from numpy.polynomial.legendre import leggauss
HA = pc['Hartree energy in eV'][0]; BOHR = pc['Bohr radius'][0]*1e10; pi = np.pi
cs = lambda z: f"{z.real:.5f}{z.imag:+.5f}i"

def panels(br, n):
    x, w = leggauss(n); br = np.asarray(br, float)
    a, b = br[:-1, None], br[1:, None]
    return (0.5*(a+b)+0.5*(b-a)*x).ravel(), (0.5*(b-a)*w).ravel()

# ---------------- A: ring, energies in eV ----------------
L, t, V, mu, T = 6, 1.0, 1.5, 0.5, 0.5
beta = 1/T
a1 = np.array([[0., 1.], [0., 0.]]); sz = np.diag([1., -1.]); c = []
for j in range(L):
    m = np.eye(1)
    for l in range(L):
        m = np.kron(m, sz if l < j else (a1 if l == j else np.eye(2)))
    c.append(m)
Nop = sum(x.T@x for x in c)
H0 = sum(-t*(c[j].T@c[(j+1) % L]+c[(j+1) % L].T@c[j])
         + V*(c[j].T@c[j])@(c[(j+1) % L].T@c[(j+1) % L]) for j in range(L))
ck = [sum(np.exp(-2j*pi*n*j/L)*c[j] for j in range(L))/np.sqrt(L) for n in range(L)]
band = [-2*t*np.cos(2*pi*n/L) for n in range(L)]

def green(n, e, mu_):
    E, U = eigh(H0-mu_*Nop); E = E-E[0]; b = np.exp(-beta*E)
    M = np.abs(U.T@ck[n]@U)**2
    return np.sum(M*(b[:, None]+b[None, :])/(1j*e+E[:, None]-E[None, :]))/b.sum()

H = H0-mu*Nop; H = H-eigh(H, eigvals_only=True)[0]*np.eye(2**L)
rho_th = expm(-beta*H); Zpart = np.trace(rho_th)

def ordered(A, B, C, fa, fb):
    d = 2**L; I = np.eye(d); O = np.zeros((d, d))
    M = np.block([[-H+0j, A, O], [O, -H+1j*fa*I, B], [O, O, -H+1j*(fa+fb)*I]])
    return np.trace(expm(beta*M)[:d, 2*d:]@C)/Zpart

def vertex(Op, n, m, e, w):
    out, cin = ck[(n+m) % L], ck[n].conj().T
    K = ordered(out, Op, cin, e+w, -w)+ordered(Op, out, cin, -w, e+w)
    if m == 0 and w == 0:
        K += beta*np.trace(rho_th@Op)/Zpart*green(n, e, mu)
    return K/(green((n+m) % L, e+w, mu)*green(n, e, mu))

n0, m0, e0, w0 = 1, 1, pi*T, 2*pi*T
rho = sum(ck[(n+m0) % L].conj().T@ck[n] for n in range(L))
Jq = sum((band[(n+m0) % L]-band[n])*ck[(n+m0) % L].conj().T@ck[n] for n in range(L))
assert np.abs(H@rho-rho@H-Jq).max() < 1e-12
g_rho, g_J = vertex(rho, n0, m0, e0, w0), vertex(Jq, n0, m0, e0, w0)
lhs = 1j*w0*g_rho-g_J
rhs = 1/green(n0+m0, e0+w0, mu)-1/green(n0, e0, mu)
bare = 1j*w0-(band[n0+m0]-band[n0])
assert abs(lhs-rhs) < 1e-8 and abs(bare-rhs) > 1e-2
g_dyn, g_sta = vertex(Nop, n0, 0, e0, w0), vertex(Nop, n0, 0, e0, 0.0)
assert abs(g_dyn-(1/green(n0, e0+w0, mu)-1/green(n0, e0, mu))/(1j*w0)) < 1e-8
assert abs(g_sta-(1/green(n0, e0, mu+1e-4)-1/green(n0, e0, mu-1e-4))/2e-4) < 1e-6
assert abs(g_sta-g_dyn) > 0.05
print(f"A ring L={L}: t={t} eV, V={V} eV, mu={mu} eV, T={T} eV, k=q=2pi/{L}")
print(f"A frequencies: e={e0:.5f} eV, w={w0:.5f} eV")
print(f"A Gamma_rho = {cs(g_rho)}, Gamma_J = {cs(g_J)} eV")
print(f"A iw Gamma_rho - Gamma_J = {cs(lhs)} eV")
print(f"A difference of G^-1     = {cs(rhs)} eV")
print(f"A same with bare vertices= {cs(bare)} eV")
print(f"A q=0: Gamma0(w=2piT) = {cs(g_dyn)}, Gamma0(w=0) = {cs(g_sta)}")

# frequency integral of the product GG
for x1, x2 in [(-0.3, 0.5), (0.4, -0.2), (0.3, 0.6), (-0.5, -0.1)]:
    f = lambda e: 1/((1j*e+0.7j-x2)*(1j*e-x1))/(2*pi)
    num = quad(lambda e: f(e).real, -np.inf, np.inf, limit=400)[0] \
        + 1j*quad(lambda e: f(e).imag, -np.inf, np.inf, limit=400)[0]
    assert abs(num-((x1 < 0)*1.0-(x2 < 0)*1.0)/(0.7j+x1-x2)) < 1e-6

# ---------------- B: Yukawa exchange gas ----------------
rs = 2.0; kF = (9*pi/4)**(1/3)/rs; lam = np.sqrt(4*kF/pi)
def sig_y(k, kf=kF):
    r, w = panels([0, kf], 60); k = np.asarray(k, float)[..., None]
    return -np.sum(w*r*np.log(((k+r)**2+lam**2)/((k-r)**2+lam**2)), -1)/(2*pi*k[..., 0])
def gap(r, x, q):
    kp, km = np.sqrt(r*r+q*q/4+r*q*x), np.sqrt(r*r+q*q/4-r*q*x)
    return r*q*x+sig_y(kp)-sig_y(km)
def kern(r, x, r2, x2):
    a = r*r+r2*r2-2*r*r2*x*x2+lam**2
    return 4*pi/np.sqrt(a*a-4*r*r*r2*r2*(1-x*x)*(1-x2*x2))
def ladder(q, w, re, xe):
    x, wx = leggauss(40); s, ws = leggauss(6)
    mid = np.sqrt(kF**2-q*q*(1-x*x)/4); half = q*x/2   # signed shell n(k-q/2)-n(k+q/2)
    r = (mid[:, None]+half[:, None]*s).ravel(); xx = np.repeat(x, 6)
    wt = (wx[:, None]*half[:, None]*ws).ravel()*r*r/(4*pi**2)/(1j*w-gap(r, xx, q))
    M = np.eye(r.size)+kern(r[:, None], xx[:, None], r, xx)*wt
    G = np.linalg.solve(M, np.stack([np.ones(r.size), r*xx], 1).astype(complex))
    return np.array([1, re*xe])-(kern(re, xe, r, xx)*wt)@G, 2*wt@G
qf, wf = 0.3*kF, 0.2
(g0, gz), (P0, Pz) = ladder(qf, wf, 1.2*kF, 0.6)
assert abs(1j*wf*g0-qf*gz-(1j*wf-gap(1.2*kF, 0.6, qf))) < 1e-8
assert abs(1j*wf*P0-qf*Pz) < 1e-9 and abs(wf*P0) > 1e-3
h = 1e-4
vy = kF+(sig_y(kF+h)-sig_y(kF-h))/(2*h)
dmuy = kF+(sig_y(kF+h, kF+h)-sig_y(kF-h, kF-h))/(2*h)
F0y = -np.log(1+4*kF**2/lam**2)/(2*pi*vy)
qs = 1e-3*kF
st = ladder(qs, 0.0, kF, 1.0)[0]; dy = ladder(qs, 1e4*vy*qs, kF, 1.0)[0]
assert abs(st[0]-vy/dmuy) < 1e-5 and abs(st[0]-1/(1+F0y)) < 1e-5 and abs(st[1]-vy) < 1e-5
assert abs(dy[0]-1) < 1e-4 and abs(dy[1]-kF) < 1e-4
VU = HA*BOHR
print(f"B,C rs={rs}: kF={kF/BOHR:.5f} 1/A, EF={kF*kF/2*HA:.4f} eV, hbar vF0={kF*VU:.4f} eV A")
print(f"B Yukawa lambda={lam/BOHR:.5f} 1/A, Sigma(kF)={float(sig_y(kF))*HA:.4f} eV")
print(f"B kF+dSigma/dk={vy*VU:.4f} eV A, dmu/dkF={dmuy*VU:.4f} eV A, F0={F0y:.5f}")
print(f"B ladder stat: Gamma0={st[0].real:.5f}, Gamma_z={st[1].real*VU:.4f} eV A")
print(f"B ladder dyn : Gamma0={dy[0].real:.5f}, Gamma_z={dy[1].real*VU:.4f} eV A")
cross = [ladder(qs, s*vy*qs, kF, 0.0)[0][0].real for s in (0, 0.3, 1, 3, 10)]
assert all(np.diff(cross) < 0)
for s, g in zip((0, 0.3, 1, 3, 10), cross):
    print(f"B Gamma0(k perp q) at w/(vq)={s}: {g:.5f}")

# ---------------- C: G0W0 electron gas ----------------
def lind(p, nu, kf):   # P, dP/dnu, dP/dmu0 on the imaginary axis
    z, u = p/(2*kf), nu/(p*kf)
    Lg = np.log1p(4*z/((z-1)**2+u*u)); th = np.arctan2(-2*u, u*u+z*z-1)
    f = 0.5+(1-z*z+u*u)/(8*z)*Lg+u*th/2
    return -kf/pi**2*f, -(th/2+u*Lg/(4*z))/(pi**2*p), -Lg/(4*pi**2*z*kf)
pt, nt = 1.3*kF, 0.5
r, wr = panels([0, kF], 80); x, wx = leggauss(80); D = r[:, None]*pt*x+pt*pt/2
assert abs(-2*np.sum(wr[:, None]*wx*r[:, None]**2*2*D/(nt*nt+D*D))/(4*pi**2)-lind(pt, nt, kF)[0]) < 1e-9
assert abs((lind(pt, nt+h, kF)[0]-lind(pt, nt-h, kF)[0])/(2*h)-lind(pt, nt, kF)[1]) < 1e-8
assert abs((lind(pt, nt, kF+h)[0]-lind(pt, nt, kF-h)[0])/(2*h*kF)-lind(pt, nt, kF)[2]) < 1e-8
geo = 1e-4*3.0**np.arange(9)
pbr = np.concatenate([[0], geo, [1], (2-geo)[::-1], [2], 2+geo, [3, 6]])
pg, pw = panels(pbr, 8); tt, tw = panels([0, 1], 16)
pg, pw = np.concatenate([pg, 6/tt]), np.concatenate([pw, 6*tw/tt**2])
ug, uw = panels(np.concatenate([[0], 1e-6*3.0**np.arange(31)]), 8)
screen = lambda p, P: 4*pi/(p*p-4*pi*P)
def grid(kf):
    p = kf*pg[:, None]
    return p, kf*p*ug[None, :], kf*pw[:, None]*kf*p*uw[None, :]
def ang(k, kf, p, nu):  # kp * int dx G0(k+p, i nu) = A + i Th
    xm, xp = (k-p)**2/2-kf*kf/2, (k+p)**2/2-kf*kf/2
    A = -0.5*np.log1p(2*k*p*(k*k+p*p-kf*kf)/(nu*nu+xm*xm))
    return A, np.arctan2(-2*k*p*nu, nu*nu+xm*xp), xm, xp
def sex(k, kf):
    br = np.unique(np.concatenate([pbr*kf, [abs(k-kf), k+kf]])); br = br[br <= k+kf]
    p, w = panels(br, 8)
    X = np.clip(1+(kf*kf-k*k-p*p)/(2*k*p), 0, 2)
    return -np.sum(w*p*p*screen(p, lind(p, 0*p, kf)[0])*X)/(4*pi**2)
def coh(kf):
    p = kf*pg; P = lind(p, 0*p, kf)[0]
    return 0.5*np.sum(kf*pw*4*pi*screen(p, P)*P)/(2*pi**2)
def delta_w(kf):
    p, nu, w = grid(kf); P, Ps = lind(p, nu, kf)[0], lind(p, 0*p, kf)[0]
    return screen(p, P)*screen(p, Ps)*(P-Ps)
def dyn(k, kf):
    p, nu, w = grid(kf)
    return -np.sum(w*p*delta_w(kf)*ang(k, kf, p, nu)[0])/(4*pi**3*k)
sigma_F = lambda kf: sex(kf, kf)+coh(kf)+dyn(kf, kf)
def e_corr(kf):
    p, nu, w = grid(kf); y = -4*pi*lind(p, nu, kf)[0]/p**2
    return np.sum(w*p*p*(np.log1p(y)-y))/(4*pi**3)
d = 1e-3*kF; dens = lambda kf: kf**3/(3*pi**2)
SF = sigma_F(kF)
mu_xc = -kF/pi+(e_corr(kF+d)-e_corr(kF-d))/(dens(kF+d)-dens(kF-d))
assert abs(SF-mu_xc) < 1e-5
p, nu, w = grid(kF); P, Pn, Pm = lind(p, nu, kF); W = screen(p, P)
A, Th, xm, xp = ang(kF, kF, p, nu)
dS_de = np.sum(w*p*W*W*Pn*Th)/(4*pi**3*kF)
eps = 1e-4; Pa, Pb = lind(p, np.abs(nu-eps), kF)[0], lind(p, nu+eps, kF)[0]
imS = -np.sum(w*p*screen(p, Pa)*screen(p, Pb)*(Pa-Pb)*Th)/(8*pi**3*kF)
assert abs(imS/eps-dS_de) < 1e-3          # Im Sigma(ie)/e has an O(e) correction
dA = -A/kF+xm*(kF-p)/(nu*nu+xm*xm)-xp*(kF+p)/(nu*nu+xp*xp)
ddyn = -np.sum(w*p*delta_w(kF)*dA)/(4*pi**3*kF)
assert abs((dyn(kF+4*d, kF)-dyn(kF-4*d, kF))/(8*d)-ddyn) < 1e-3
dS_dk = (sex(kF+d, kF)-sex(kF-d, kF))/(2*d)+ddyn
dSF = (sigma_F(kF+d)-sigma_F(kF-d))/(2*d)
dS_dmu0 = (dSF-dS_dk)/kF
ins = pg < 2; p1 = kF*pg[ins]; w1 = kF*pw[ins]*p1/kF**2; W1 = screen(p1, lind(p1, 0*p1, kF)[0])
FS0 = kF*np.sum(w1*W1)/(4*pi**2)
FS1 = kF*kF*np.sum(w1*W1*(1-p1*p1/(2*kF*kF)))/(4*pi**2)
AL0 = np.sum(w*p*W*W*Pm*A)/(4*pi**3*kF)
AL1 = np.sum(w*p*W*W*Pn*(nu*A-p*p/2*Th))/(4*pi**3*kF*kF)
assert abs(-dS_dmu0-(-dS_de+FS0+AL0)) < 2e-4 and abs(AL0) > 2e-3
assert abs((dS_dk-FS1+AL1)-(-kF*dS_de)) < 2e-4 and abs(AL1) > 2e-3
Z = 1/(1-dS_de); Gq = kF+dS_dk; mstar = kF/(Z*Gq); dmu = kF+dSF; kap = kF/dmu
G0q = Gq/dmu
assert G0q-1/Z > 0.1
print(f"C Sigma(kF,0)={SF*HA:.4f} eV, mu_xc from RPA energy={mu_xc*HA:.4f} eV")
print(f"C parts: SEX={sex(kF,kF)*HA:.4f}, COH={coh(kF)*HA:.4f}, dynamic={dyn(kF,kF)*HA:.4f} eV")
print(f"C dSigma/die={dS_de:.4f}, Im Sigma(ie)/e at e={eps*HA:.5f} eV: {imS/eps:.4f}")
print(f"C dSigma/dk={dS_dk*VU:.4f} eV A, ratio to kF={dS_dk/kF:.4f}")
print(f"C dSigma(kF,0)/dkF={dSF*VU:.4f} eV A, dmu/dkF={dmu*VU:.4f} eV A")
print(f"C dSigma/dmu0 at fixed k={dS_dmu0:.4f}")
print(f"C Z={Z:.4f}, m*/m={mstar:.4f}, kappa/kappa0={kap:.4f}")
print(f"C FS0={FS0:.4f}, AL0={AL0:.4f}, sum={FS0+AL0:.4f}")
print(f"C dSigma/die - dSigma/dmu0={dS_de-dS_dmu0:.4f}")
print(f"C FS1={FS1*VU:.4f}, AL1={AL1*VU:.4f}, FS1-AL1={(FS1-AL1)*VU:.4f} eV A")
print(f"C dSigma/dk + kF dSigma/die={(dS_dk+kF*dS_de)*VU:.4f} eV A")
print(f"C Gamma0_dyn={1/Z:.4f}")
print(f"C Gamma0_stat first order={1-dS_dmu0:.4f}, resummed={G0q:.4f}")
print(f"C Gamma_dyn={kF/Z*VU:.4f} eV A = {kF/Z:.4f} a.u.")
print(f"C Gamma_stat={Gq*VU:.4f} eV A = {Gq:.4f} a.u.")
print(f"C Z*Gamma0_stat={Z*G0q:.4f}, Z*Gamma_stat={Z*Gq*VU:.4f} eV A")
print(f"C F0s={1/(Z*G0q)-1:.4f}, F1s={3*(mstar-1):.3f}")
print("all good")
```

Running it gives:

```
A ring L=6: t=1.0 eV, V=1.5 eV, mu=0.5 eV, T=0.5 eV, k=q=2pi/6
A frequencies: e=1.57080 eV, w=3.14159 eV
A Gamma_rho = 0.92939+0.19506i, Gamma_J = 2.32942-0.25639i eV
A iw Gamma_rho - Gamma_J = -2.94223+3.17617i eV
A difference of G^-1     = -2.94223+3.17617i eV
A same with bare vertices= -2.00000+3.14159i eV
A q=0: Gamma0(w=2piT) = 1.00035+0.01141i, Gamma0(w=0) = 0.82055-0.00900i
B,C rs=2.0: kF=1.81334 1/A, EF=12.5280 eV, hbar vF0=13.8176 eV A
B Yukawa lambda=2.08879 1/A, Sigma(kF)=-2.1077 eV
B kF+dSigma/dk=14.5328 eV A, dmu/dkF=11.3474 eV A, F0=-0.21919
B ladder stat: Gamma0=1.28072, Gamma_z=14.5328 eV A
B ladder dyn : Gamma0=1.00000, Gamma_z=13.8176 eV A
B Gamma0(k perp q) at w/(vq)=0: 1.28072
B Gamma0(k perp q) at w/(vq)=0.3: 1.15046
B Gamma0(k perp q) at w/(vq)=1: 1.04535
B Gamma0(k perp q) at w/(vq)=3: 1.00689
B Gamma0(k perp q) at w/(vq)=10: 1.00065
C Sigma(kF,0)=-10.2035 eV, mu_xc from RPA energy=-10.2035 eV
C parts: SEX=-2.2293, COH=-10.2027, dynamic=2.2284 eV
C dSigma/die=-0.3086, Im Sigma(ie)/e at e=0.00272 eV: -0.3085
C dSigma/dk=4.3708 eV A, ratio to kF=0.3163
C dSigma(kF,0)/dkF=-4.9524 eV A, dmu/dkF=8.8652 eV A
C dSigma/dmu0 at fixed k=-0.6747
C Z=0.7642, m*/m=0.9941, kappa/kappa0=1.5586
C FS0=0.2453, AL0=0.1209, sum=0.3662
C dSigma/die - dSigma/dmu0=0.3662
C FS1=0.6969, AL1=0.5895, FS1-AL1=0.1073 eV A
C dSigma/dk + kF dSigma/die=0.1073 eV A
C Gamma0_dyn=1.3086
C Gamma0_stat first order=1.6747, resummed=2.0517
C Gamma_dyn=18.0811 eV A = 1.2557 a.u.
C Gamma_stat=18.1884 eV A = 1.2631 a.u.
C Z*Gamma0_stat=1.5679, Z*Gamma_stat=13.8996 eV A
C F0s=-0.3622, F1s=-0.018
all good
```
